# Bleaney's Formula for Lanthanide NMR Shifts: Two Derivations and Its Limits: verification in Python

```python
# Bleaney pseudocontact shift of a lanthanide J multiplet, and its breakdown.
# H = alpha_J (B20 O20 + B22 O22) + rank 4, 6 (Stevens), O20 = 3Jz^2-X, O22 = Jx^2-Jy^2,
# X = J(J+1), beta = 1/kT, <A> = Tr A/(2J+1), Delta = total splitting, MU2 = mu_B^2 (Gaussian).
# chi = g^2 MU2 K, K_ab = int_0^beta <e^{lH} Ja e^{-lH} Jb>_T dl (exact: Van Vleck sum).
# Kax = Kzz-(Kxx+Kyy)/2, Krh = Kxx-Kyy.
# delta = g^2 MU2 [Kax(3cos^2 th-1) + 1.5 Krh sin^2 th cos 2ph]/(3 r^3).
# Under test: Kax = -beta^2 alpha B20 X(4X-3)/10 + O(beta^3), Krh = -beta^2 alpha B22 X(4X-3)/15,
# the beta^3 term, the closed form of alpha_J, the bound -beta X/2 <= Kax <= beta J^2,
# and the radius of convergence of the series in beta.
import numpy as np
from itertools import combinations
from fractions import Fraction as F
from math import factorial
from scipy import constants as sc, sparse
from scipy.special import lpmv, eval_legendre
from scipy.optimize import brentq, minimize_scalar

pc = sc.physical_constants
KB = sc.k / sc.e
MU2 = sc.alpha**2 / 4 * pc['Hartree energy in eV'][0] * (pc['Bohr radius'][0] * 1e10)**3
rng = np.random.default_rng(1)

def stevens(k, J, m):
    X = J * (J + 1)
    if k == 2:
        return 3 * m**2 - X
    if k == 4:
        return 35 * m**4 - (30 * X - 25) * m**2 + 3 * X**2 - 6 * X
    return (231 * m**6 - (315 * X - 735) * m**4 + (105 * X**2 - 525 * X + 294) * m**2
            - 5 * X**3 + 40 * X**2 - 60 * X)

def spin(J):
    m = np.arange(J, -J - 0.5, -1.0)
    Jp = np.diag(np.sqrt(J * (J + 1) - m[1:] * (m[1:] + 1)), 1).astype(complex)
    return np.array([(Jp + Jp.T) / 2, (Jp - Jp.T) / 2j, np.diag(m).astype(complex)]), m

def axial_op(k, J):
    return np.diag(stevens(k, J, spin(J)[1])).astype(complex)

def kubo(H, J, beta):
    E, V = np.linalg.eigh(H)
    E = E - E[0]
    Je = np.array([V.conj().T @ A @ V for A in spin(J)[0]])
    w = np.exp(-beta * E)
    d = E[:, None] - E[None, :]
    x = beta * d
    small = np.abs(x) < 1e-3
    f = np.where(small, w[:, None] * beta * (1 + x / 2 + x**2 / 6 + x**3 / 24),
                 (w[None, :] - w[:, None]) / np.where(small, 1.0, d))
    return np.einsum('anm,bmn,nm->ab', Je, Je, f) / w.sum()

ax = lambda K: (K[2, 2] - (K[0, 0] + K[1, 1]) / 2).real
rh = lambda K: (K[0, 0] - K[1, 1]).real
width = lambda H: np.ptp(np.linalg.eigvalsh(H))
avg = lambda A: np.trace(A).real / len(A)
QJ = lambda J: J * (J + 1) * (2 * J - 1) * (2 * J + 3)

def pcs(g, Kax, Krh, r, th, ph):
    return MU2 * g**2 * (Kax * (3 * np.cos(th)**2 - 1)
                         + 1.5 * Krh * np.sin(th)**2 * np.cos(2 * ph)) / (3 * r**3)

def bleaney(g, J, alpha, B20, B22, kT, r, th, ph):
    geo = B20 * (3 * np.cos(th)**2 - 1) + B22 * np.sin(th)**2 * np.cos(2 * ph)
    return -MU2 * g**2 * QJ(J) * alpha * geo / (30 * kT**2 * r**3)

def taylor(H, J, N=32):
    # Taylor coefficients in beta by Cauchy integration on |beta| Delta = 1
    rho = 1 / width(H)
    z = rho * np.exp(2j * np.pi * np.arange(N) / N)
    Ks = np.array([kubo(H, J, b) for b in z])
    return [np.mean(Ks * (z**(-n))[:, None, None], axis=0).real for n in range(4)]

# ---- g and Stevens factors: closed form versus f^n determinant space ----
u, wu = np.polynomial.legendre.leggauss(20)
ml = np.array([p // 2 - 3 for p in range(14)])
ms = np.array([p % 2 - 0.5 for p in range(14)])
one = {}
for k, scale in ((2, 2), (4, 8), (6, 16)):
    dens = [lpmv(abs(int(m)), 3, u)**2 * wu for m in ml]
    one[k] = np.array([scale * (d * eval_legendre(k, u)).sum() / d.sum() for d in dens])
assert np.allclose(one[2], -2 / 45 * (3 * ml**2 - 12), atol=1e-13)

def closed_form(n):
    occ = [3 - i for i in range(n if n <= 7 else n - 7)]
    L, S = sum(occ), min(n, 14 - n) / 2
    J = L - S if n < 7 else L + S
    X, Lam = J * (J + 1), L * (L + 1)
    Y = X + Lam - S * (S + 1)
    aL = -2 / 45 * sum(3 * m * m - 12 for m in occ) / (L * (2 * L - 1))
    g = 1.5 + (S * (S + 1) - Lam) / (2 * X)
    return L, S, J, g, aL * (3 * Y * (Y - 1) - 4 * X * Lam) / (2 * X * (4 * X - 3))

def determinant_ion(n, L, S, J):
    dets = [sum(1 << p for p in c) for c in combinations(range(14), n)]
    index = {d: i for i, d in enumerate(dets)}
    occ = np.array([[(d >> p) & 1 for p in range(14)] for d in dets], float)
    def raise_op(terms):
        rows, cols, vals = [], [], []
        for i, d in enumerate(dets):
            for p, q, a in terms:          # a * create(p) annihilate(q), p > q
                if (d >> q) & 1 and not (d >> p) & 1:
                    between = bin(d & ((1 << p) - (1 << (q + 1)))).count('1')
                    rows.append(index[d ^ (1 << q) ^ (1 << p)])
                    cols.append(i)
                    vals.append(a * (-1)**between)
        return sparse.csr_matrix((vals, (rows, cols)), shape=(len(dets), len(dets)))
    Lp = raise_op([(q + 2, q, np.sqrt(12.0 - ml[q] * (ml[q] + 1))) for q in range(12)])
    Sp = raise_op([(q + 1, q, 1.0) for q in range(0, 14, 2)])
    Lz, Sz = occ @ ml, occ @ ms
    idx = np.where(np.abs(Lz + Sz - J) < 1e-9)[0]
    def square(P, z):
        Pc = P.tocsc()[:, idx]
        return (Pc.T @ Pc).toarray() + np.diag((z * z + z)[idx])
    L2, S2, J2 = square(Lp, Lz), square(Sp, Sz), square(Lp + Sp, Lz + Sz)
    c = np.linalg.eigh(-100 * S2 - L2 + 0.01 * J2)[1][:, 0]
    for op, val in ((L2, L), (S2, S), (J2, J)):
        assert abs(c @ op @ c - val * (val + 1)) < 1e-7
    v = np.zeros(len(dets))
    v[idx] = c
    g = (v**2 @ (Lz + 2 * Sz)) / J
    Jm = (Lp + Sp).T.tocsr()
    M = np.arange(J, -0.25, -1.0)
    prob = []
    for _ in M:
        prob.append(v**2)
        v = Jm @ v
        v = v / np.linalg.norm(v)
    theta = {}
    for k in (2, 4, 6):
        q, O = np.array(prob) @ (occ @ one[k]), stevens(k, J, M)
        theta[k] = q @ O / (O @ O) if O @ O > 1e-6 else 0.0
        assert np.allclose(q, theta[k] * O, atol=1e-7)   # operator equivalence for every M
    return g, theta

ions = {}
for name, n in (('Ce', 1), ('Pr', 2), ('Nd', 3), ('Tb', 8), ('Dy', 9), ('Ho', 10),
                ('Er', 11), ('Tm', 12), ('Yb', 13)):
    L, S, J, g, alpha = closed_form(n)
    g_num, theta = determinant_ion(n, L, S, J)
    assert abs(g - g_num) < 1e-8 and abs(alpha / theta[2] - 1) < 1e-6
    ions[name] = (J, g, alpha, theta[4], theta[6])

# ---- trace identities by explicit rational sums ----
for twoJ in range(1, 18):
    J = F(twoJ, 2)
    X = J * (J + 1)
    mm = [J - i for i in range(twoJ + 1)]
    mean = lambda f: sum(f(m) for m in mm) / (twoJ + 1)
    assert mean(lambda m: m**2) == X / 3 and mean(lambda m: m**4) == X * (3 * X - 1) / 15
    assert mean(lambda m: (3 * m * m - X) * m * m) == QJ(J) / 15
    assert mean(lambda m: (3 * m * m - X)**3) == QJ(J) * (4 * X - 15) / 35

# ---- series coefficients and bounds for random low-symmetry fields ----
for J in (1.0, 2.5, 3.5, 4.0, 6.0, 7.5, 8.0):
    Jv, X = spin(J)[0], J * (J + 1)
    Jx, Jy, Jz = Jv
    O20 = axial_op(2, J)
    b20, b22 = rng.normal(size=2) / X
    H = b20 * O20 + b22 * (Jx @ Jx - Jy @ Jy)
    for A, B in ((Jx, Jy), (Jx, Jz), (Jy, Jz)):
        H = H + rng.normal() / X * (A @ B + B @ A)
    for k in (4, 6):
        if k <= 2 * J:
            T = np.linalg.matrix_power(Jx + 1j * Jy, k)
            for q in range(k + 1):
                A = (rng.normal() + 1j * rng.normal()) * T
                A = A + A.conj().T
                H = H + A / width(A)
                T = (Jx - 1j * Jy) @ T - T @ (Jx - 1j * Jy)
    c = taylor(H, J)
    D = width(H)
    assert np.allclose(c[1], X / 3 * np.eye(3), atol=1e-10 * X)
    assert abs(ax(c[2]) + b20 * QJ(J) / 10) < 1e-9 * X * D
    assert abs(rh(c[2]) + b22 * QJ(J) / 15) < 1e-9 * X * D
    c2 = np.array([[-avg(H @ A @ B) for B in Jv] for A in Jv])
    c3 = np.array([[(2 * avg(H @ H @ A @ B) + avg(H @ A @ H @ B)) / 6 for B in Jv] for A in Jv])
    assert np.allclose(c[2], c2, atol=1e-9 * X * D)
    assert np.allclose(c[3], c3 - np.eye(3) * X * avg(H @ H) / 6, atol=1e-9 * X * D**2)
    for s in (0.3, 1, 3, 10, 40):
        for Ht in (H, O20, -O20):
            beta = s / width(Ht)
            assert -beta * X / 2 <= ax(kubo(Ht, J, beta)) <= beta * J * J
    assert abs(ax(taylor(O20 / X, J)[3]) - QJ(J) * (X - 2) / 35 / X**2) < 1e-8 * X

def third_axial(parts, J):
    H = sum(parts.values())
    return avg(H @ H @ axial_op(2, J)) / 4 + sum(k * (k + 1) * avg(A @ A) for k, A in parts.items()) / 24

J, g, alpha, beta4, gamma6 = ions['Dy']
X = J * (J + 1)
unit = {k: axial_op(k, J) / width(axial_op(k, J)) for k in (2, 4, 6)}
t3 = lambda *ks: ax(taylor(sum(unit[k] for k in ks), J)[3])
assert abs(t3(2, 4, 6) - third_axial(unit, J)) < 1e-8
assert abs(t3(2, 6) - t3(2) - t3(6)) < 1e-8
assert abs(t3(2, 4) - t3(2) - t3(4)) > 0.05 and abs(t3(4, 6) - t3(4) - t3(6)) > 0.05
assert t3(4) > 0.05 and t3(6) > 0.05

# ---- shift from finite field, numerical curl and orientation average, in SI ----
def shift_si(H, T, B0, r, th, ph):
    muB, Jv = pc['Bohr magneton'][0], spin(J)[0]
    R = r * 1e-10 * np.array([np.sin(th) * np.cos(ph), np.sin(th) * np.sin(ph), np.cos(th)])
    h, total = 1e-14, 0.0
    for cu, w in zip(*np.polynomial.legendre.leggauss(4)):
        for a in 2 * np.pi * np.arange(6) / 6:
            n = np.array([np.sqrt(1 - cu * cu) * np.cos(a), np.sqrt(1 - cu * cu) * np.sin(a), cu])
            E, V = np.linalg.eigh(H + g * muB / sc.e * B0 * np.tensordot(n, Jv, 1))
            p = np.exp(-(E - E[0]) / (KB * T))
            mom = -g * muB * np.array([p @ np.diag(V.conj().T @ A @ V).real for A in Jv]) / p.sum()
            A = lambda x: sc.mu_0 / (4 * np.pi) * np.cross(mom, x) / np.linalg.norm(x)**3
            dA = np.array([(A(R + h * e) - A(R - h * e)) / (2 * h) for e in np.eye(3)])
            curl = np.array([dA[1, 2] - dA[2, 1], dA[2, 0] - dA[0, 2], dA[0, 1] - dA[1, 0]])
            total += w / 12 * (n @ curl) / B0
    return total

Jx, Jy, Jz = spin(J)[0]
O20, O40 = axial_op(2, J), axial_op(4, J)
Ht = alpha * (0.025 * O20 + 0.015 * (Jx @ Jx - Jy @ Jy)) + beta4 * 0.02 * O40
K = kubo(Ht, J, 1 / (KB * 300))
assert abs(shift_si(Ht, 300, 0.01, 6, 0.6, 0.4) / pcs(g, ax(K), rh(K), 6, 0.6, 0.4) - 1) < 1e-5
# at 1e5 K the beta^3 term is of relative size 1e-3
assert abs(shift_si(Ht, 1e5, 1.0, 6, 0.6, 0.4)
           / bleaney(g, J, alpha, 0.025, 0.015, KB * 1e5, 6, 0.6, 0.4) - 1) < 5e-3

# ---- pure B20, J = 15/2, as a function of s = Delta/kT (sign +1 easy plane, -1 easy axis) ----
span = 3 * (J * J - 0.25)
assert abs(width(O20) - span) < 1e-9
ratio = lambda s, sign: ax(kubo(sign * O20 / span, J, s)) / (-sign * s * s * QJ(J) / 10 / span)
expo = lambda H, b: np.log(ax(kubo(H, J, b * 1.001)) / ax(kubo(H, J, b / 1.001))) / (2 * np.log(1.001))
s_plane = 15 * (J * J - 0.25) / (4 * X - 3)
s_axis = 30 * J * J * (J * J - 0.25) / QJ(J)
for s in np.linspace(0.5, 30, 60):
    assert ratio(s, 1) < s_plane / s and ratio(s, -1) < s_axis / s
assert 0.85 < ratio(1, 1) < 0.95 and 1.05 < ratio(1, -1) < 1.15
assert abs(expo(-O20 / span, 0.01) - 2) < 0.01 and abs(expo(-O20 / span, 100.0) - 1) < 0.02
opt = minimize_scalar(lambda s: -ratio(s, -1), bounds=(0.5, 6), method='bounded')

# exact rational series of Kax/beta in s, and its radius from the complex zeros of Z
N, JF = 80, F(15, 2)
XF = JF * (JF + 1)
mm = [JF - i for i in range(16)]
en = lambda m: (m * m - F(1, 4)) / 56
Zc, Nc = [], []
for n in range(N + 1):
    Zc.append(sum((-en(m))**n for m in mm) / factorial(n))
    t = sum(m * m * (-en(m))**n for m in mm) / factorial(n)
    for m in mm[1:]:
        e0, e1, w = en(m), en(m + 1), (XF - m * (m + 1)) / 2
        if e0 == e1:
            t -= w * (-e0)**n / factorial(n)
        else:
            t -= w * ((-e0)**(n + 1) - (-e1)**(n + 1)) / (factorial(n + 1) * (e1 - e0))
    Nc.append(t)
cs = []
for n in range(N + 1):
    cs.append((Nc[n] - sum(cs[i] * Zc[n - i] for i in range(n))) / Zc[0])
assert cs[0] == 0 and cs[1] == -QJ(JF) / 10 / 168 and cs[2] == QJ(JF) * (XF - 2) / 35 / 168**2
poly = np.zeros(29)
for m in mm[:8]:
    poly[28 - int(28 * en(m))] = 1
radius = np.min(np.abs(28 * np.log(np.roots(poly).astype(complex))))
assert radius > np.pi
cf = np.array([float(c) for c in cs])
for sign in (1, -1):
    s = 0.8 * radius
    assert abs(np.polyval(cf[::-1], sign * s) - ax(kubo(sign * O20 / span, J, s)) / s) < 1e-3
assert max(abs(cf[n]) * (1.2 * radius)**n for n in range(65, N + 1)) > 1e4

# ---- worked example ----
T, r = 300.0, 6.0
kT = KB * T
print(f"T = {T:.0f} K, kT = {kT:.6f} eV, nucleus r = {r:.1f} A, theta = 0")
print(f"mu_B^2 (Gaussian) = {MU2:.5e} eV A^3")
print("(a) ion, J, g, alpha_J, C_J (Dy=-100), Delta/kT, exact/Bleaney at B20 = 0.05 eV")
for name, (Ji, gi, ai, _, _) in ions.items():
    Hi = ai * 0.05 * axial_op(2, Ji)
    CJ = -100 * gi**2 * QJ(Ji) * ai / (g**2 * QJ(J) * alpha)
    rat = ax(kubo(Hi, Ji, 1 / kT)) / (-ai * 0.05 * QJ(Ji) / 10 / kT**2)
    print(f"{name} {Ji:4.1f} {gi:.4f} {ai:+.6f} {CJ:+7.1f} {width(Hi)/kT:5.2f} {rat:6.3f}")
print(f"(b) Dy: X = {X:.2f}, X(4X-3) = {QJ(J):.0f}, g^2 X(4X-3) alpha = {g*g*QJ(J)*alpha:.2f}")
print(f"Dy beta_J = {beta4:.4e}, gamma_J = {gamma6:.4e}, Delta/|B20| = {span*abs(alpha):.4f}")
B20 = 0.025
H = alpha * B20 * O20
K = kubo(H, J, 1 / kT).real
K2 = -alpha * B20 * QJ(J) / 10 / kT**2
print(f"B20 = {B20} eV: alpha B20 = {alpha*B20:.4e} eV, Delta = {width(H):.5f} eV")
print(f"Kzz = {K[2,2]:.2f} 1/eV, Kxx = {K[0,0]:.2f} 1/eV, X/(3kT) = {X/3/kT:.2f} 1/eV")
print(f"Kax exact = {ax(K):.2f} 1/eV, Bleaney = {K2:.2f} 1/eV")
print(f"T^-3 / T^-2 ratio = {-2/7*(X-2)*alpha*B20/kT:+.4f}")
for lab, v in (('exact', ax(K)), ('Bleaney', K2)):
    chi = MU2 * g * g * v
    print(f"Delta chi_ax {lab} = {chi:.5f} A^3 (SI: {4*np.pi*chi*100:.2f}e-32 m^3)")
print("B20/eV, Delta/kT, Bleaney/ppm, +T^-3/ppm, exact/ppm, exact/Bleaney, exponent")
for B20 in (0.01, 0.025, 0.05, 0.1, 0.2, -0.01, -0.025, -0.05, -0.1, -0.2):
    H = alpha * B20 * O20
    db = bleaney(g, J, alpha, B20, 0, kT, r, 0, 0) * 1e6
    de = pcs(g, ax(kubo(H, J, 1 / kT)), 0, r, 0, 0) * 1e6
    d3 = db * (1 - 2 / 7 * (X - 2) * alpha * B20 / kT)
    print(f"{B20:+.3f} {width(H)/kT:5.2f} {db:+8.1f} {d3:+8.1f} {de:+8.1f} {de/db:6.3f} {expo(H,1/kT):5.2f}")
print(f"T^-3 slope |ratio|/(Delta/kT) = {2/7*(X-2)/span:.4f}")
print(f"exact/Bleaney at Delta = kT: easy axis {ratio(1,-1):.3f}, easy plane {ratio(1,1):.3f}")
print(f"easy plane: exact/Bleaney = 0.75 at Delta/kT = {brentq(lambda s: ratio(s,1)-0.75,1,5):.2f}")
print(f"easy axis: maximum exact/Bleaney = {-opt.fun:.3f} at Delta/kT = {opt.x:.2f}")
print(f"easy axis: accidental ratio 1 at Delta/kT = {brentq(lambda s: ratio(s,-1)-1,1,6):.2f}")
print(f"easy axis: exact/Bleaney = 0.75 at Delta/kT = {brentq(lambda s: ratio(s,-1)-0.75,1,10):.2f}")
print(f"bound violated at Delta/kT > {s_plane:.2f} (plane), > {s_axis:.2f} (axis)")
print(f"radius of convergence Delta/kT = {radius:.3f}")
print(f"easy-axis exponent at Delta/kT = 0.01: {expo(-O20/span,0.01):.3f}, at 100: {expo(-O20/span,100.0):.3f}")
B20, B40 = -0.002, 0.02
parts = {2: alpha * B20 * O20, 4: beta4 * B40 * O40}
H = parts[2] + parts[4]
db = bleaney(g, J, alpha, B20, 0, kT, r, 0, 0) * 1e6
de = pcs(g, ax(kubo(H, J, 1 / kT)), 0, r, 0, 0) * 1e6
assert db < 0 < de and 1 < width(H) / kT < 1.5
p22, p44 = third_axial({2: parts[2]}, J), third_axial({4: parts[4]}, J)
p24 = third_axial(parts, J) - p22 - p44
ppm = lambda c: pcs(g, c / kT**3, 0, r, 0, 0) * 1e6
print(f"(c) B20 = {B20} eV, B40 = {B40} eV: Delta = {width(H):.5f} eV, Delta/kT = {width(H)/kT:.2f}")
print(f"Bleaney shift = {db:+.2f} ppm, exact shift = {de:+.2f} ppm")
print(f"T^-3 parts: (2,2) {ppm(p22):+.2f}, (2,4) {ppm(p24):+.2f}, (4,4) {ppm(p44):+.2f} ppm")
print(f"Bleaney + T^-3 = {db+ppm(p22+p24+p44):+.2f} ppm")
T0 = brentq(lambda t: ax(kubo(H, J, 1 / (KB * t))), 300, 3000)
print(f"exact shift changes sign at T = {T0:.0f} K, Delta/kT = {width(H)/(KB*T0):.2f}")
d4 = pcs(g, ax(kubo(parts[4], J, 1 / kT)), 0, r, 0, 0) * 1e6
assert d4 > 1
print(f"B40 alone (Bleaney shift zero): exact shift = {d4:+.2f} ppm")
print("all good")
```

Output:

```
T = 300 K, kT = 0.025852 eV, nucleus r = 6.0 A, theta = 0
mu_B^2 (Gaussian) = 5.36815e-05 eV A^3
(a) ion, J, g, alpha_J, C_J (Dy=-100), Delta/kT, exact/Bleaney at B20 = 0.05 eV
Ce  2.5 0.8571 -0.057143    -6.5  1.99  1.017
Pr  4.0 0.8000 -0.021010   -11.4  1.95  1.078
Nd  4.5 0.7273 -0.006428    -4.5  0.75  1.065
Tb  6.0 1.5000 -0.010101   -86.9  2.11  1.095
Dy  7.5 1.3333 -0.006349  -100.0  2.06  1.102
Ho  8.0 1.2500 -0.002222   -39.3  0.83  1.071
Er  7.5 1.2000 +0.002540   +32.4  0.83  0.904
Tm  6.0 1.1667 +0.010101   +52.5  2.11  0.742
Yb  3.5 1.1429 +0.031746   +21.6  2.21  0.702
(b) Dy: X = 63.75, X(4X-3) = 16065, g^2 X(4X-3) alpha = -181.33
Dy beta_J = -5.9200e-05, gamma_J = 1.0350e-06, Delta/|B20| = 1.0667
B20 = 0.025 eV: alpha B20 = -1.5873e-04 eV, Delta = 0.02667 eV
Kzz = 1096.77 1/eV, Kxx = 683.33 1/eV, X/(3kT) = 821.99 1/eV
Kax exact = 413.44 1/eV, Bleaney = 381.55 1/eV
T^-3 / T^-2 ratio = +0.1083
Delta chi_ax exact = 0.03946 A^3 (SI: 49.58e-32 m^3)
Delta chi_ax Bleaney = 0.03641 A^3 (SI: 45.76e-32 m^3)
B20/eV, Delta/kT, Bleaney/ppm, +T^-3/ppm, exact/ppm, exact/Bleaney, exponent
+0.010  0.41    +45.0    +46.9    +46.7  1.040  2.03
+0.025  1.03   +112.4   +124.6   +121.8  1.084  2.05
+0.050  2.06   +224.8   +273.5   +247.8  1.102  1.97
+0.100  4.13   +449.5   +644.3   +437.5  0.973  1.62
+0.200  8.25   +899.1  +1678.2   +571.8  0.636  1.20
-0.010  0.41    -45.0    -43.0    -42.9  0.954  1.95
-0.025  1.03   -112.4   -100.2    -98.8  0.879  1.85
-0.050  2.06   -224.8   -176.1   -169.1  0.753  1.68
-0.100  4.13   -449.5   -254.8   -246.6  0.549  1.40
-0.200  8.25   -899.1   -119.9   -297.8  0.331  1.17
T^-3 slope |ratio|/(Delta/kT) = 0.1050
exact/Bleaney at Delta = kT: easy axis 1.082, easy plane 0.883
easy plane: exact/Bleaney = 0.75 at Delta/kT = 2.08
easy axis: maximum exact/Bleaney = 1.104 at Delta/kT = 1.82
easy axis: accidental ratio 1 at Delta/kT = 3.82
easy axis: exact/Bleaney = 0.75 at Delta/kT = 6.63
bound violated at Delta/kT > 3.33 (plane), > 5.88 (axis)
radius of convergence Delta/kT = 4.956
easy-axis exponent at Delta/kT = 0.01: 2.001, at 100: 1.005
(c) B20 = -0.002 eV, B40 = 0.02 eV: Delta = 0.03410 eV, Delta/kT = 1.32
Bleaney shift = -8.99 ppm, exact shift = +7.78 ppm
T^-3 parts: (2,2) +0.08, (2,4) -3.49, (4,4) +18.36 ppm
Bleaney + T^-3 = +5.96 ppm
exact shift changes sign at T = 542 K, Delta/kT = 0.73
B40 alone (Bleaney shift zero): exact shift = +20.44 ppm
all good
```
